# Schottky barriers from a silicon core level: signs, depth and errors

**Question**

I have an exercise on a metal contact to silicon. Photoemission gives a Si 2p binding energy of 99.10 eV for the silicon at the interface. On bulk silicon, the core level lies 98.74 eV below the valence band edge. I am asked for the hole and electron barriers.

I don't see how a level 99 eV deep can fix a barrier of a fraction of an eV, or why a bulk separation may be used where the bands are bent. There also seems to be nothing in the data about the conduction band. Does the answer depend on whether the wafer is n-type or p-type, and how many of its digits should I believe?

**Answer**

**The two barriers**

Measure electron energies upward and set the Fermi level of the metal to zero, $E_F=0$. A binding energy is counted downward from $E_F$, so the core level at the contact plane $z=0$ is at

$$E_{\rm core}(0)=-B,\qquad B=99.10\ \text{eV}.$$

The bulk measurement supplies $D=E_v-E_{\rm core}=98.74$ eV. If the same separation holds at the contact,

$$E_v(0)=E_{\rm core}(0)+D=-B+D .$$

The hole barrier is the distance from the valence edge up to the Fermi level:

$$\Phi_p=E_F-E_v(0)=B-D=99.10-98.74=0.36\ \text{eV}.$$

The core level serves as a marker whose distance to the valence edge is known.

You are right that the conduction band is missing. The exercise needs the silicon gap, $E_g=1.12$ eV near room temperature. Since $E_c(0)=E_v(0)+E_g$,

$$\Phi_n=E_c(0)-E_F=E_g-\Phi_p=1.12-0.36=0.76\ \text{eV}.$$

This assumes that $B$ belongs to silicon atoms of the substrate, with bulk-like bonding and no strain. Silicon atoms inside a silicide have a different chemical environment, and their line must not be used.

**Why the bulk separation may be used**

Band bending adds a potential energy $u(z)$ to every electron. Where $u$ is nearly constant over many atomic cells, $H_0\psi=E\psi$ becomes $(H_0+u)\psi=(E+u)\psi$. Core, valence and conduction levels all move by $u$, and their separations stay the same.

A model shows where this fails. Take a ring of 240 cells, each with a core orbital, a valence-like site and a conduction-like site, and raise the potential by 0.5 eV on a plateau. I diagonalized the ring and compared the separation between the highest core and highest valence levels with that of the uniform ring. On a plateau 180 cells wide it changes by $-0.31$ meV; on one 4 cells wide, by $-202$ meV. A valence state squeezed into a few cells acquires confinement energy, while the localized core state hardly does.

In the contact treated below, the potential energy changes by about 12 meV over 3 nm, which is slow on the atomic scale. The local valence edge therefore follows the core level. The barriers refer to this local edge at the contact, not to the energy of a confined state.

**n-type or p-type: the effect of depth**

For a given contact with fixed $\Phi_n$ and $\Phi_p$, $B$ at the contact plane does not depend on doping. The measured peak does, because photoelectrons come from a range of depths.

Take a doping of $10^{16}\ \text{cm}^{-3}$, $T=300$ K ($kT=25.85$ meV) and an escape depth $\lambda=3$ nm. With an effective density of states of $3\times10^{19}\ \text{cm}^{-3}$ for either band, the bulk Fermi level lies

$$kT\ln\frac{3\times10^{19}}{10^{16}}=0.207\ \text{eV}$$

from the majority band edge. That is $8.0\,kT$, so nondegenerate statistics apply. The total band bending $V$, written as an energy, is the barrier minus this distance:

- n-type: $V=0.76-0.207=0.553$ eV, with bands rising towards the metal.
- p-type: $V=0.36-0.207=0.153$ eV, with bands falling towards the metal.

Let $v(z)$ be the magnitude of the bending that remains at depth $z$, so $v(0)=V$ and $v\to0$ in the bulk. With majority carriers and ionized dopants of density $N$, Poisson's equation is

$$v''=a\left(1-e^{-v/kT}\right),\qquad a=\frac{e^2N}{\varepsilon}.$$

Multiply by $v'$ and integrate from the bulk, where $v=v'=0$:

$$\tfrac12 v'^2=a\left[v-kT\left(1-e^{-v/kT}\right)\right].$$

At the contact $e^{-V/kT}$ is negligible, so the slope $F=-v'(0)$, which is $e$ times the field strength, is

$$F=\sqrt{2a(V-kT)} .$$

Define the depletion width $W=\sqrt{2V/a}$, which is 267 nm for the n-type sample. Then $a=2V/W^2$ and

$$F=\frac{2V}{W}\sqrt{1-\frac{kT}{V}}
=\frac{2(0.553)}{267}\sqrt{1-\frac{0.02585}{0.553}}
=0.00404\ \text{eV/nm},$$

a field of 0.0404 MV/cm.

On n-type silicon the levels sink as one goes inward, so the local binding energy grows:

$$B(z)=B+V-v(z)\simeq B+Fz-\tfrac12 az^2 .$$

The emission weight is $e^{-z/\lambda}/\lambda$, for which $\langle z\rangle=\lambda$ and $\langle z^2\rangle=2\lambda^2$. The mean binding energy is therefore

$$\bar B(\lambda)\simeq B+F\lambda-a\lambda^2 .$$

Here $F\lambda=12$ meV and $a\lambda^2=0.14$ meV. For p-type silicon both corrections change sign, with that sample's own $F$.

As a check, I started from a contact with $\Phi_n=0.76$ eV, solved Poisson's equation numerically, summed the core lines over depth and fitted one peak. At normal emission it lies at 99.112 eV on n-type and 99.094 eV on p-type silicon. Uncorrected, these give hole barriers of 0.372 and 0.354 eV for the same contact.

Emission at $60^\circ$ from the normal halves the effective escape depth. The combination

$$2\bar B(\lambda/2)-\bar B(\lambda)\simeq B+\tfrac12a\lambda^2$$

removes the linear term. For n-type it gives $2(99.1060)-99.1119=99.1001$ eV; the p-type sample also gives 99.100 eV. This tests the extraction procedure, not the barrier of a real contact. The extrapolation also has a price. Independent errors $\sigma$ in the two peak positions give an error $\sqrt5\,\sigma$ in the result, which is 0.022 eV for $\sigma=0.01$ eV and already exceeds the 12 meV being removed. It also enlarges the screening shift discussed below. At this doping, subtracting a calculated $F\lambda$ is the safer correction.

I have read your 99.10 eV as the value at the contact plane. If it were an uncorrected normal-emission peak from this n-type sample, correcting for band bending alone would give barriers of about 0.35 and 0.77 eV. The core-hole screening described below shifts the same peak the other way and by more; with both corrections the barriers would be about 0.37 and 0.75 eV.

**Use the same core line twice**

Si 2p is a spin-orbit doublet. For $H_{\rm so}=\zeta\,\mathbf L\cdot\mathbf S/\hbar^2$ and $l=1$, the four $j=3/2$ states lie at $+\zeta/2$ and the two $j=1/2$ states at $-\zeta$. The splitting is $\Delta=3\zeta/2$, and the centroid is $[4(\zeta/2)+2(-\zeta)]/6=0$. The 2p$_{3/2}$ electron level thus lies $\zeta/2=\Delta/3$ above the centroid, and its binding energy is smaller by that amount.

With a rough splitting of 0.60 eV, the difference is 0.20 eV. I have taken both of your numbers to refer to 2p$_{3/2}$. Using the centroid for $B$ and 2p$_{3/2}$ for $D$ would turn 0.36 eV into 0.56 eV.

**How many digits to believe**

Suppose $B$ and $D$ have independent standard errors of 0.03 eV, and the gap 0.005 eV. Then

$$\sigma_p=\sqrt{0.03^2+0.03^2}=0.042\ \text{eV},\qquad
\sigma_n=\sqrt{\sigma_p^2+0.005^2}=0.043\ \text{eV}.$$

The second decimal is uncertain by about four units. At fixed prefactor, a shift of $\sigma_n$ changes a thermionic current by $e^{0.0427/0.02585}\approx5$. The sum $\Phi_n+\Phi_p=E_g$ cannot reveal such an error, because it was used to obtain $\Phi_n$. An independent electrical measurement can help, provided image lowering and uneven barriers are allowed for: current favours patches with a low barrier, while photoemission averages over the illuminated area.

Some physical effects can be comparable with this error, and the photovoltage can be much smaller or much larger:

- **Core-hole screening.** The metal screens the core hole with an image energy $-c/z$, where $c=e^2/(16\pi\varepsilon)$. This lowers the measured binding energy. Averaged over depth, with the first silicon atoms at 0.3 nm, the classical estimate is 21 meV. That applies to a normal-emission peak. The two-angle extrapolation roughly doubles the shift, to about 40 meV, because a shorter escape depth gives more weight to atoms near the metal, where the shift is larger. If your 99.10 eV was extrapolated in this way, correcting for screening would give roughly 0.40 and 0.72 eV. These estimates depend on the assumed depth of the first atoms. For 0.5 nm the two shifts are 17 and 31 meV, and for 0.15 nm they are 27 and 56 meV.

- **Image lowering in transport.** An electron crossing the n-type contact sees $\Phi_n-Fz-c/z$. Setting the derivative to zero gives $z=\sqrt{c/F}$ and a maximum $\Phi_n-2\sqrt{Fc}$. The lowering is 22 meV here, so a current measurement would see about 0.74 eV even if 0.76 eV were correct.

- **Photovoltage.** The beam creates carriers, and on n-type silicon the field sends holes into the metal, which charges positively. If the grounded back contact is the energy reference, the apparent $B$ increases by the photovoltage energy. At open circuit the photocurrent density $J$ balances the diode current, $J=J_0(e^{U/kT}-1)$, so $U=kT\ln(1+J/J_0)$. For ideal thermionic emission over the full 0.76 eV barrier, with the free-electron mass, $J_0=1.85\times10^{-6}\ \text{A/cm}^2$ at 300 K. An assumed $J=10^{-8}\ \text{A/cm}^2$ gives 0.14 meV, and $10^{-5}\ \text{A/cm}^2$ gives 48 meV. At 100 K, with the barrier held fixed, the weaker current gives 0.48 eV, more than the hole barrier itself. Image lowering of the barrier and extra leakage would reduce these values. Referring $B$ to the Fermi edge of the metal film removes this offset, since film and interface silicon shift together. The photovoltage also reduces the band bending, so the depth correction must use the reduced field or the two-angle extrapolation.

- **Temperature.** Heating from 300 to 350 K narrows the gap by about 13 to 14 meV according to standard fits of the gap against temperature (the rough constant slope in the output gives 12.5 meV). If $\Phi_p$ stays fixed, $\Phi_n$ falls by that amount.

**A real contact, and where the method breaks**

These numbers are in the regime of Pd$_2$Si on silicon, whose electron barrier is roughly 0.75 eV. The doping is that of a lightly doped diode, and 3 nm is a rough escape depth for a laboratory X-ray source. Tunnelling is weak: its characteristic energy $E_{00}=(e\hbar/2)\sqrt{N/(m\varepsilon)}$ is 1.25 meV for the lightest silicon electron mass, far below $kT$.

Source and drain contacts in transistors break the light-doping assumption. Consider n-type silicon with $10^{20}\ \text{cm}^{-3}$. This exceeds the effective density of states, so Fermi–Dirac statistics are needed. They put the bulk Fermi level about 0.06 eV above the conduction band edge, which gives $V\approx0.76+0.06=0.82$ eV. The depletion width $W=\sqrt{2V/a}$ shrinks to 3.3 nm, comparable with $\lambda$, and the expansion in $z$ fails. For a fully depleted layer $v=V(1-z/W)^2$, and integrating the depth average by parts gives

$$\bar B-B=\int_0^W\frac{2V}{W}\left(1-\frac zW\right)e^{-z/\lambda}\,dz
=2V\left[r-r^2\left(1-e^{-1/r}\right)\right],\qquad r=\frac{\lambda}{W}.$$

For $r\ll1$ this returns $2V\lambda/W$, the linear result without its small thermal correction. For $r=0.92$ it gives about 0.6 eV, larger than the hole barrier being sought. Also, $E_{00}\propto N^{1/2}$ rises to about 0.12 eV, so tunnelling dominates transport. The core-level method is therefore best applied to a lightly doped sample. If the interface itself is unchanged, the barrier before image lowering can serve as a starting value for the heavily doped device. There the donors are only about 2 nm apart, so the potential varies along the contact and a single smooth barrier is an average description. The image lowering must also be reconsidered. At $10^{20}\ \text{cm}^{-3}$ the classical formula gives about 0.25 eV, but it places the barrier maximum only about 0.25 nm from the metal, where a macroscopic image energy is no longer reliable.

The numerical output below lists the main values for the lightly doped contact. Those for heavy doping follow from the formulas above with $V=0.82$ eV.

## Computed values

```
Interface core binding energy B: 99.10 eV
Bulk core-to-valence separation D: 98.74 eV
Silicon gap: 1.12 eV
Hole barrier: 0.36 eV
Electron barrier: 0.76 eV
Ring, broad plateau, valence error: -0.31 meV
Ring, broad plateau, conduction error: 0.31 meV
Ring, narrow plateau, valence error: -202 meV
Temperature: 300 K; kT: 25.85 meV
Doping: 1.0e+16 cm^-3
Band density of states: 3.0e+19 cm^-3
Relative permittivity: 11.7
Escape depth: 3.0 nm
Bulk Fermi level to majority band edge: 0.207 eV
Same distance over kT: 8.01
n-type band bending: 0.553 eV
n-type interface field: 0.0404 MV/cm
n-type peak, normal emission: 99.1119 eV
n-type peak, 60 degrees: 99.1060 eV
n-type extrapolated B: 99.1001 eV
n-type uncorrected hole barrier: 0.3719 eV
p-type band bending: 0.153 eV
p-type interface field: 0.0198 MV/cm
p-type peak, normal emission: 99.0942 eV
p-type peak, 60 degrees: 99.0971 eV
p-type extrapolated B: 99.0999 eV
p-type uncorrected hole barrier: 0.3542 eV
Si 2p splitting (rough): 0.60 eV
Centroid minus 2p3/2 binding: 0.200 eV
Assumed errors B, D, gap: 0.03, 0.03, 0.005 eV
Hole barrier error: 0.0424 eV
Electron barrier error: 0.0427 eV
Current factor for that error: 5.22
Image lowering, electrons: 22.2 meV
First silicon depth assumed: 0.3 nm
Mean core-hole image shift: 20.7 meV
Saturation current, 300 K: 1.85e-06 A/cm^2
Photovoltage, 300 K, 1e-08 A/cm^2: 0.14 meV
Photovoltage, 300 K, 1e-05 A/cm^2: 48.0 meV
Photovoltage, 100 K, 1e-08 A/cm^2: 0.481 eV
n-type band bending, 100 K: 0.705 eV
Tunnelling energy E00: 1.25 meV
Depletion width, n-type: 267 nm
Interface holes over donors, n-type: 0.0027
Gap change for +50 K (rough): -12.5 meV
```
